# Choosing record length and basis size for filter diagonalization of dipole signals: a program that tests the result

```python
"""
Result under test: K undamped dipole lines, s_n = sum_k A_k sin(n w_k tau),
A_k > 0 and 0 < w_k < pi/tau, follow from the 2K samples s_1..s_2K through a
symmetric generalized eigenproblem; 2K-1 samples are not enough. The first-order
response of the recovered frequencies to sample noise is also tested.
Symbols: w = line frequency (Ry), tau = sampling step (hbar/Ry), theta = w*tau,
A = line strength per unit kick (bohr^2), M = number of cosine basis functions,
N = number of nonzero-time samples, sigma = standard deviation of white noise.
Rydberg units: hbar = 1, 2m = 1. The physical model is a four-site Kohn-Sham
system with two electrons and the local adiabatic potential U*n/2.
"""
import numpy as np
from scipy.integrate import solve_ivp
from scipy.constants import physical_constants, hbar

rng = np.random.default_rng(12)


def cosine_moments(s):
    """Sum of A sin(theta) cos(p theta), from samples s[0]=0, s[1], ..."""
    return np.r_[s[1], 0.5 * (s[2:] - s[:-2])]


def times_cosine(m):
    """Moments after one more factor cos(theta)."""
    return np.r_[m[1], 0.5 * (m[2:] + m[:-2])]


def moment_matrix(m, size):
    i = np.arange(size)
    return 0.5 * (m[i[:, None] + i] + m[np.abs(i[:, None] - i)])


def filter_diagonalize(s, size, basis=None, rank=None, cut=0.0):
    """Return theta, A and eigenvectors, sorted by increasing theta."""
    m = cosine_moments(s)
    u0 = moment_matrix(m, size)
    u1 = moment_matrix(times_cosine(m), size)
    f = np.eye(size) if basis is None else basis
    lam, vec = np.linalg.eigh(f.T @ u0 @ f)
    keep = lam > cut * lam[-1]
    if rank is not None:
        keep = np.arange(len(lam)) >= len(lam) - rank
    b = f @ (vec[:, keep] / np.sqrt(lam[keep]))
    x, y = np.linalg.eigh(b.T @ u1 @ b)
    b = (b @ y)[:, ::-1]
    theta = np.arccos(np.clip(x[::-1], -1, 1))
    weight = (b.T @ u0[:, 0])**2
    return theta, weight / np.sin(theta), b


def line_signal(theta, strength, count):
    return np.sin(np.outer(np.arange(count + 1), theta)) @ strength


def jacobian(theta, strength, step, count):
    """Derivatives of s_1..s_count by frequencies, then by strengths."""
    n = np.arange(1, count + 1)[:, None]
    return np.hstack([strength * n * step * np.cos(n * theta),
                      np.sin(n * theta)])


def noise_rows(theta, strength, step, size):
    """Derived first-order response d(w_k)/d(s_n), n = 1..2*size."""
    order = np.arange(size)
    cardinal = np.linalg.pinv(np.cos(np.outer(theta, order)))
    points = 2 * size + 2
    g = np.pi * np.arange(1, points) / points
    q = np.cos(np.outer(g, order)) @ cardinal
    p = (np.cos(g)[:, None] - np.cos(theta)) * q**2
    sines = np.sin(np.outer(np.arange(1, 2 * size + 1), g))
    c = 2 / points * sines @ (np.sin(g)[:, None] * p)
    return -(c / (strength * step * np.sin(theta)**2)).T


def cramer_rao(theta, strength, step, count):
    j = jacobian(theta, strength, step, count)
    return np.sqrt(np.diag(np.linalg.inv(j.T @ j)))[:len(theta)]


def show(label, values, unit, fmt=".6f"):
    text = " ".join(format(v, fmt) for v in np.atleast_1d(values))
    print(f"{label}: {text} {unit}".rstrip())


# ---- Kohn-Sham model: ground state and linear-response reference ----
site_energy = np.array([0.0, 0.4, 0.7, 1.0])
position = np.array([0.0, 2.0, -3.0, 4.0])
hopping, interaction = 0.2, 0.2
tau, kick, K = 2.0, 2e-5, 3
h_bare = np.diag(site_energy)
h_bare[0, 1:] = h_bare[1:, 0] = -hopping

density = np.full(4, 0.5)
for _ in range(500):
    energy, orbital = np.linalg.eigh(
        h_bare + np.diag(0.5 * interaction * density))
    new_density = 2 * orbital[:, 0]**2
    scf_change = np.max(np.abs(new_density - density))
    density = 0.5 * (density + new_density)
assert scf_change < 1e-12
ground = orbital[:, 0]
gap = energy[1:] - energy[0]
pair = ground[:, None] * orbital[:, 1:]
coupling = pair.T @ (0.5 * interaction * pair)
root = np.sqrt(gap)
omega2, modes = np.linalg.eigh(
    np.diag(gap**2) + 4 * root[:, None] * coupling * root)
w_ref = np.sqrt(omega2)
A_ref = 4 * (modes.T @ (root * (position @ pair)))**2 / w_ref
theta_ref = w_ref * tau
assert np.all(A_ref > 0) and theta_ref[-1] < np.pi


# ---- Independent signal: nonlinear real-time propagation ----
def velocity(t, phi):
    n = 2 * np.abs(phi)**2
    return -1j * (h_bare @ phi + 0.5 * interaction * n * phi)


def dipole_record(k, count):
    phi = ground * np.exp(1j * k * position)
    record = [2 * position @ np.abs(phi)**2]
    for _ in range(count):
        run = solve_ivp(velocity, (0, tau), phi, method="DOP853",
                        rtol=1e-13, atol=1e-15)
        assert run.success
        phi = run.y[:, -1]
        record.append(2 * position @ np.abs(phi)**2)
    return np.array(record)


M_long = 20
signal = (dipole_record(kick, 2 * M_long)
          - dipole_record(-kick, 2 * M_long)) / (2 * kick)
signal[0] = 0.0
linear_error = np.max(np.abs(
    signal - line_signal(theta_ref, A_ref, 2 * M_long)))
assert linear_error < 1e-5

short = signal[:2 * K + 1]
theta_fd, A_fd, _ = filter_diagonalize(short, K)
w_fd = theta_fd / tau
fd_error = np.max(np.abs(w_fd - w_ref))
assert fd_error < 1e-5
assert np.allclose(A_fd, A_ref, rtol=1e-4)

# The number of lines is the rank of a larger moment matrix.
rank_eigs = np.linalg.eigvalsh(
    moment_matrix(cosine_moments(signal), 6))[::-1]
assert abs(rank_eigs[K]) < 1e-5 * rank_eigs[K - 1]

# Maxima of the magnitude of the plain sine transform of the same six samples;
# some of them are negative side lobes of the signed transform.
w_grid = np.linspace(0, np.pi / tau, 8001)
spectrum = np.abs(np.sin(np.outer(w_grid * tau, np.arange(7))) @ short)
top = (spectrum[1:-1] > spectrum[:-2]) & (spectrum[1:-1] > spectrum[2:])
peaks = w_grid[1:-1][top]
fourier_error = np.max(np.min(np.abs(w_ref[:, None] - peaks), axis=1))
assert fourier_error > 100 * fd_error

# ---- One sample fewer: a different positive spectrum fits as well ----
inverse_rows = np.linalg.inv(jacobian(theta_ref, A_ref, tau, 2 * K))[:K]
other = short.copy()
other[-1] += 0.02 / np.max(np.abs(inverse_rows[:, -1]))
theta_other, A_other, _ = filter_diagonalize(other, K)
shared = line_signal(theta_other, A_other, 2 * K - 1)
assert np.allclose(shared, short[:-1], atol=1e-9)
assert np.all(A_other > 0)
assert np.max(np.abs(theta_other / tau - w_ref)) > 0.01

# ---- Noise: derived response, inverse Jacobian, and random trials ----
rows_short = noise_rows(theta_ref, A_ref, tau, K)
assert np.allclose(rows_short, inverse_rows, rtol=1e-7, atol=1e-9)
sigma, trials = 1e-3, 4000


def noisy_spread(size):
    clean = signal[:2 * size + 1]
    found = np.empty((trials, K))
    for i in range(trials):
        noisy = clean.copy()
        noisy[1:] += sigma * rng.normal(size=2 * size)
        found[i] = filter_diagonalize(noisy, size, rank=K)[0] / tau
    return found.std(axis=0)


std_short = sigma * np.linalg.norm(rows_short, axis=1)
std_long = sigma * np.linalg.norm(
    noise_rows(theta_ref, A_ref, tau, M_long), axis=1)
mc_short, mc_long = noisy_spread(K), noisy_spread(M_long)
crb_long = sigma * cramer_rao(theta_ref, A_ref, tau, 2 * M_long)
assert np.allclose(mc_short, std_short, rtol=0.06)
assert np.allclose(mc_long, std_long, rtol=0.06)
assert np.all(std_long >= crb_long * (1 - 1e-9))

# Long-record constants multiplying sigma/(A tau N^(3/2)).
M_asym = 400
scale = A_ref * tau * (2 * M_asym)**1.5
fd_constant = scale * np.linalg.norm(
    noise_rows(theta_ref, A_ref, tau, M_asym), axis=1)
crb_constant = scale * cramer_rao(theta_ref, A_ref, tau, 2 * M_asym)
assert np.allclose(fd_constant, np.sqrt(8), rtol=0.03)
assert np.allclose(crb_constant, np.sqrt(6), rtol=0.01)


# ---- Close lines: exponent obtained from the inverse Jacobian ----
def cluster_gain(lines, spacing):
    theta = 1.2 + spacing * (np.arange(lines) - (lines - 1) / 2)
    j = jacobian(theta, np.ones(lines), 1.0, 2 * lines)
    gains = np.linalg.norm(np.linalg.inv(j)[:lines], axis=1)
    return np.exp(np.mean(np.log(gains)))


exponents = []
for lines in (2, 3):
    exponent = np.log2(cluster_gain(lines, 0.02) / cluster_gain(lines, 0.01))
    assert abs(exponent + 2 * (lines - 1)) < 0.02
    exponents.append(exponent)
pair_gains = np.array([cluster_gain(2, d) for d in (0.1, 0.05)])

# ---- Forty lines: minimum record, then a filtered frequency window ----
index = np.arange(40)
theta_many = (index + 0.5 + 0.15 * np.cos(3 * index)) * np.pi / 40
A_many = 1 + 0.5 * np.sin(2 * index)
found_many, strength_many, _ = filter_diagonalize(
    line_signal(theta_many, A_many, 80), 40)
many_error = np.max(np.abs(found_many - theta_many))
assert many_error < 1e-8
assert np.allclose(strength_many, A_many, rtol=1e-6)

M_window = 200
record = line_signal(theta_many, A_many, 2 * M_window + 1)
centres = np.linspace(1.2, 1.6, 11)
order = np.arange(M_window)
taper = np.exp(-0.5 * (5.5 * order / M_window)**2)
taper[1:] *= 2
filters = taper[:, None] * np.cos(np.outer(order, centres))
theta_win, _, b_win = filter_diagonalize(
    record, M_window, basis=filters, cut=1e-9)
twice = times_cosine(times_cosine(cosine_moments(record)))
u2 = moment_matrix(twice, M_window)
x_win = np.cos(theta_win)
residual2 = np.sum(b_win * (u2 @ b_win), axis=0) - x_win**2
residual = np.sqrt(np.maximum(residual2, 0))
distance = np.min(np.abs(x_win[:, None] - np.cos(theta_many)), axis=1)
# The small allowance covers rounding amplified by weak filter directions.
assert np.all(distance <= residual + 1e-6)
inner = theta_many[(theta_many > 1.28) & (theta_many < 1.52)]
assert len(inner) >= 2
window_error = np.max(np.min(np.abs(inner[:, None] - theta_win), axis=1))
assert window_error < 1e-6

# ---- Numbers for the text ----
rydberg_J = physical_constants["Rydberg constant times hc in J"][0]
rydberg_eV = physical_constants["Rydberg constant times hc in eV"][0]
show("Site energies", site_energy, "Ry", ".1f")
show("Site positions", position, "bohr", ".1f")
show("Hopping magnitude (site 0 to others), U", [hopping, interaction],
     "Ry", ".1f")
show("Kick", kick, "1/bohr", ".1e")
show("Sampling step tau", tau, "hbar/Ry", ".1f")
show("Six-sample duration", 2 * K * tau, "hbar/Ry", ".1f")
show("Six-sample duration converted", 2 * K * tau * hbar / rydberg_J * 1e15,
     "fs", ".4f")
show("Frequency limit pi/tau", np.pi / tau, "Ry")
show("Ground-state site densities", density, "electrons")
show("Kohn-Sham gaps", gap, "Ry")
show("Samples s_1..s_6", short[1:], "bohr^2", ".7f")
show("Linear-response frequencies", w_ref, "Ry", ".7f")
show("Recovered frequencies", w_fd, "Ry", ".7f")
show("Recovered frequencies converted", w_fd * rydberg_eV, "eV", ".4f")
show("Linear-response strengths", A_ref, "bohr^2")
show("Recovered strengths", A_fd, "bohr^2")
show("Largest frequency error", fd_error, "Ry", ".2e")
show("Largest signal difference from linear response", linear_error,
     "bohr^2", ".2e")
show("Maxima of sine-transform magnitude", peaks, "Ry", ".4f")
show("Largest line-to-peak distance", fourier_error, "Ry", ".4f")
show("Eigenvalues of U0 for M=6", rank_eigs, "bohr^2", ".2e")
show("Other spectrum, same five samples", theta_other / tau, "Ry")
show("Strengths of other spectrum", A_other, "bohr^2")
show("Sixth sample, original and other", [short[-1], other[-1]], "bohr^2")
show("Noise sigma", sigma, "bohr^2", ".1e")
show("Random trials per record length", trials, "", "d")
show("Predicted std, 6 samples", std_short, "Ry", ".3e")
show("Monte Carlo std, 6 samples", mc_short, "Ry", ".3e")
show("Predicted std, 40 samples", std_long, "Ry", ".3e")
show("Monte Carlo std, 40 samples", mc_long, "Ry", ".3e")
show("Cramer-Rao std, 40 samples", crb_long, "Ry", ".3e")
show("Filter constants, 800 samples", fd_constant, "(dimensionless)", ".4f")
show("Cramer-Rao constants, 800 samples", crb_constant,
     "(dimensionless)", ".4f")
show("Spacing exponents, pair and triplet", exponents,
     "(dimensionless)", ".4f")
show("Pair gain, A=1 bohr^2, tau=1, spacing 0.10 and 0.05 Ry", pair_gains,
     "Ry/bohr^2", ".2f")
show("Noise for pair std = spacing, same two cases",
     np.array([0.1, 0.05]) / pair_gains, "bohr^2", ".2e")
show("40 lines, 80 samples, tau=1: largest error", many_error, "Ry", ".2e")
show("Window record length", 2 * M_window + 1, "samples", "d")
show("Window filters and retained eigenvalues",
     [len(centres), len(theta_win)], "(counts)", "d")
show("Window edges, tau=1", centres[[0, -1]], "Ry", ".2f")
show("True inner-window lines", inner, "Ry", ".7f")
show("Largest inner-window error", window_error, "Ry", ".2e")
show("Window eigenfrequencies", theta_win, "Ry", ".5f")
show("Window residuals in cos(theta)", residual, "(dimensionless)", ".1e")
print("done: every assertion held")
```

It prints:

```
Site energies: 0.0 0.4 0.7 1.0 Ry
Site positions: 0.0 2.0 -3.0 4.0 bohr
Hopping magnitude (site 0 to others), U: 0.2 0.2 Ry
Kick: 2.0e-05 1/bohr
Sampling step tau: 2.0 hbar/Ry
Six-sample duration: 12.0 hbar/Ry
Six-sample duration converted: 0.5805 fs
Frequency limit pi/tau: 1.570796 Ry
Ground-state site densities: 1.535109 0.294669 0.112654 0.057568 electrons
Kohn-Sham gaps: 0.522523 0.797939 1.087634 Ry
Samples s_1..s_6: 5.2778707 0.4946786 -1.8775807 -1.2775749 -1.3246240 1.2081450 bohr^2
Linear-response frequencies: 0.5588386 0.8197573 1.1041906 Ry
Recovered frequencies: 0.5588386 0.8197573 1.1041906 Ry
Recovered frequencies converted: 7.6034 11.1534 15.0233 eV
Linear-response strengths: 2.614986 1.827880 1.372942 bohr^2
Recovered strengths: 2.614986 1.827880 1.372942 bohr^2
Largest frequency error: 2.58e-09 Ry
Largest signal difference from linear response: 1.14e-08 bohr^2
Maxima of sine-transform magnitude: 0.1828 0.6246 1.1127 1.4479 Ry
Largest line-to-peak distance: 0.1952 Ry
Eigenvalues of U0 for M=6: 8.73e+00 4.73e+00 2.92e+00 6.29e-09 1.53e-10 8.37e-11 bohr^2
Other spectrum, same five samples: 0.553897 0.799563 1.095166 Ry
Strengths of other spectrum: 2.491115 1.851627 1.471656 bohr^2
Sixth sample, original and other: 1.208145 1.373762 bohr^2
Noise sigma: 1.0e-03 bohr^2
Random trials per record length: 4000
Predicted std, 6 samples: 2.020e-04 4.402e-04 2.152e-04 Ry
Monte Carlo std, 6 samples: 2.044e-04 4.438e-04 2.140e-04 Ry
Predicted std, 40 samples: 2.554e-06 3.273e-06 5.166e-06 Ry
Monte Carlo std, 40 samples: 2.586e-06 3.258e-06 5.101e-06 Ry
Cramer-Rao std, 40 samples: 1.806e-06 2.607e-06 3.500e-06 Ry
Filter constants, 800 samples: 2.8550 2.8446 2.8597 (dimensionless)
Cramer-Rao constants, 800 samples: 2.4497 2.4495 2.4500 (dimensionless)
Spacing exponents, pair and triplet: -2.0000 -4.0000 (dimensionless)
Pair gain, A=1 bohr^2, tau=1, spacing 0.10 and 0.05 Ry: 82.87 331.53 Ry/bohr^2
Noise for pair std = spacing, same two cases: 1.21e-03 1.51e-04 bohr^2
40 lines, 80 samples, tau=1: largest error: 2.21e-13 Ry
Window record length: 401 samples
Window filters and retained eigenvalues: 11 8 (counts)
Window edges, tau=1: 1.20 1.60 Ry
True inner-window lines: 1.2883654 1.3831901 1.4432165 Ry
Largest inner-window error: 4.44e-16 Ry
Window eigenfrequencies: 1.13412 1.22356 1.28837 1.38319 1.44322 1.54213 1.59885 1.70022 Ry
Window residuals in cos(theta): 5.4e-06 4.4e-08 1.2e-08 1.8e-08 2.4e-08 2.4e-08 7.4e-08 7.7e-05 (dimensionless)
done: every assertion held
```
